# Why conformal films round outer edges but keep inner corners sharp

A trench with square-cut edges is coated with aluminium nitride by atomic layer deposition. In an idealised cross-section the film has the same thickness on the top surface, the walls and the floor. Yet its two upper edges have become quarter circles, while its two lower corners are still right angles. The same chemistry acted on both, and both began as sharp 90° corners. The difference must come from how a surface moves when material is added to it evenly.

## The growth rule

The edges are taken as long and straight, so a two-dimensional cross-section suffices. Call the solid $S$, and let $d(p,S)$ be the shortest distance from a point $p$ to it. Ideal conformal growth is modelled by one rule: a cycle fills every outside point that lies within a distance $g$ of the existing solid. On a flat face this adds a layer of thickness $g$. The rule assumes saturated doses everywhere, no dependence on crystal direction, and gaps that have not yet closed.

It is stronger than the statement "each face advances by $g$ along its normal". At a sharp outer edge the normal is undefined, so that statement does not say what happens between the two advancing faces. The reach rule does.

After $N$ cycles, with $t=Ng$, the solid has become

$$S_t=\{p:\ d(p,S)\le t\}.$$

Two arguments prove this.

- A point filled by cycle $N$ is joined to $S$ by a chain of at most $N$ steps, each no longer than $g$. By the triangle inequality its distance from $S$ is at most $Ng$.
- Conversely, let $d(p,S)\le Ng$, and let $q$ be the point of $S$ nearest to $p$. Divide the straight segment from $q$ to $p$ into $N$ equal parts. Each part is no longer than $g$, so the dividing points are filled one after another, and $p$ is filled by cycle $N$.

The film surface is therefore the curve $d(p,S)=t$, an equal-distance offset of the original profile. The shapes of the corners follow from finding which point of the solid is nearest.

## The convex edge

Let the solid occupy $x\le0,\ y\le0$, with its edge at the origin. Take an outside point with $x>0$ and $y>0$. For any solid point $(a,b)$ we have $a\le0$ and $b\le0$, hence $x-a\ge x$ and $y-b\ge y$, and

$$(x-a)^2+(y-b)^2\ \ge\ x^2+y^2 .$$

Equality holds at $a=b=0$. The nearest solid point is the edge itself, for every point of this quadrant, and $d=\sqrt{x^2+y^2}$. Above the top face ($x\le0,\ y>0$) the nearest point is straight below, so $d=y$; beside the other face, $d=x$. Setting $d=t$ gives

$$y=t\ (x\le0),\qquad x^2+y^2=t^2\ (x,y>0),\qquad x=t\ (y\le0).$$

The two flat fronts are joined smoothly by a quarter circle of radius $t$ centred on the old edge. One point has supplied a whole arc, of length $\pi t/2$.

A sharp outer corner would have its tip at $(t,t)$, a distance $\sqrt2\,t$ from the solid. For $t=20$ nm that is 28.28 nm, while 200 cycles of 0.10 nm reach 20 nm. The tip is out of range.

## The concave corner

Now let the empty region be $x>0,\ y>0$, with solid everywhere else. To get from $(x,y)$ to the solid, one must either reduce the first coordinate to zero, which takes a distance of at least $x$, or reduce the second, which takes at least $y$. A straight path to the nearer wall achieves the smaller of these, so

$$d=\min(x,y).$$

The curve $d=t$ consists of the half-lines $x=t,\ y\ge t$ and $y=t,\ x\ge t$. They meet at $(t,t)$ in a right angle. The old corner lies at distance $\sqrt{x^2+y^2}$, which exceeds $\min(x,y)$ throughout the empty region. It is never the nearest point, so it supplies no arc.

The wall films also overlap here. Each, continued to the other wall of the corner, would fill the square $0<x<t,\ 0<y<t$, which can be filled once. The last length $t$ of each front is buried in the other film. Measured along the diagonal from the old corner, the film is $\sqrt2\,t=28.28$ nm thick, although its surface is 20 nm from each wall.

At a convex edge, then, the fronts separate and the edge point fills the opening between them. At a concave corner they run into each other, and their ends disappear.

## The same result from a local law

A surface does not measure its distance to the original substrate; each cycle responds to the surface present at that moment. To follow this, describe the solid by a function $\phi$ that is negative inside and positive outside, and let $\tau$ be the thickness grown so far. The reach rule for a small increment $\epsilon$ reads

$$\phi(p,\tau+\epsilon)=\min_{|q-p|\le\epsilon}\phi(q,\tau).$$

Where $\phi$ is smooth, the minimum is found by stepping a distance $\epsilon$ against the gradient, which lowers $\phi$ by $\epsilon|\nabla\phi|$ to first order. Dividing by $\epsilon$ and letting it go to zero gives

$$\frac{\partial\phi}{\partial\tau}+|\nabla\phi|=0 .$$

At a corner $\phi$ has a kink and its gradient is undefined, so the equation alone does not decide what happens there. For example, $\max(x,y)-\tau$ satisfies it everywhere off the kink, yet would keep the convex edge sharp. The minimum rule decides. The equation was therefore integrated on a grid with differences taken towards lower neighbouring values, in keeping with that rule, and without using the distance formulas. The starting function was $\max(x,y)$ for the convex edge and $\min(x,y)$ for the concave corner. On nine rays between 5° and 85° from the convex edge, the largest deviation from a 20 nm radius was 0.78 nm with a 0.5 nm grid and 0.44 nm with a 0.25 nm grid. On the finer grid the diagonal reach was 19.56 nm at the convex edge and 28.44 nm at the concave corner, against 20 and 28.28 nm from the formulas.

The local law also shows that isotropy matters. Replace $|\nabla\phi|$ by $|\phi_x|+|\phi_y|$, where subscripts denote derivatives. Faces along the axes still advance at unit rate, but a face at 45° advances $\sqrt2$ times faster. The reach of a cycle is now a square instead of a disc, because stepping by $\epsilon$ against both derivatives lowers $\phi$ by $\epsilon(|\phi_x|+|\phi_y|)$. For the convex edge the minimum over a square of half-width $t$ is

$$\min\,\max(x',y')=\max(x-t,\,y-t)=\max(x,y)-t ,$$

where $(x',y')$ runs over the square centred on $(x,y)$. The front $\max(x,y)=t$ is a sharp corner at $(t,t)$. The grid calculation gave a diagonal reach of 26.51 nm, below the ideal 28.28 nm but far from the 20 nm of a round edge. The shortfall is smearing by the grid. With a step in $\tau$ of half the spacing $h$, the scheme replaces each value by the mean of its left and lower neighbours, so after $N=2t/h$ steps it averages $\max(x,y)$ over a random walk of $N$ steps. This rounds the kink and shortens the diagonal reach by about $\sqrt{2ht/\pi}$, which is 1.78 nm for $h=0.25$ nm and vanishes only as $\sqrt h$. Equal thickness on the flat faces is thus not sufficient for rounding. A quarter circle requires the same reach in every direction between the two face normals.

## Corners that are already round

Suppose the convex edge has an initial radius $r_0$. A point facing the arc, at distance $\rho$ from its centre, has its nearest solid point on the line to that centre, because the convex solid lies wholly behind the tangent there. Hence $d=\rho-r_0$, and $d=t$ gives

$$\rho=r_0+t .$$

For a concave fillet of radius $R$ the centre lies in the empty region. The disc of radius $R$ about it contains no solid in its interior, so a point at distance $\rho$ from the centre is at least $R-\rho$ from the solid. If the point faces the fillet, this distance is attained on the arc. Setting $d=t$ gives

$$\rho=R-t\qquad(t<R).$$

At $t=R$ the arc has shrunk to a point and the corner is sharp. Further growth starts from a sharp concave corner and keeps it sharp. Conformal growth therefore preserves such corners and also creates them. A 5 nm fillet has a radius of 2 nm after 3 nm of film, and zero radius after 20 nm. A convex edge of initial radius 2 nm ends with 22 nm.

## A whole trench

Take a trench 100 nm wide and 100 nm deep, with 60 nm of top surface on each side. The original profile length is

$$L=2(60)+2(100)+100=420\ \text{nm}.$$

Flat strips of thickness $t$ contribute $Lt$ to the film's cross-sectional area. Each of the two convex edges adds a quarter disc, $\pi t^2/4$. At each of the two concave corners a square $t^2$ has been counted twice and must be subtracted once. Thus

$$A=Lt+\frac{\pi t^2}{2}-2t^2=8400+628.3-800=8228.3\ \text{nm}^2 .$$

Counting small cells whose distance to the solid is below 20 nm gives 8228.0 nm². A further thickness $dt$ adds an area equal to the front length times $dt$, so the front length is

$$\frac{dA}{dt}=L+\pi t-4t=420+62.8-80=402.8\ \text{nm}.$$

The term $\pi t$ is the two arcs; the term $-4t$ is the four buried ends. The change in counted area between 18 and 22 nm of film gives 403.5 nm. These formulas hold until the wall films meet at $t=50$ nm and close the trench.

## Running the growth backwards

Let an isotropic etch now remove a thickness $t$. Etching is growth of the empty region, so the two kinds of corner exchange roles.

At the top edge, the film's arc is a concave fillet of radius $t$ as seen from the empty region. By the rule just found its radius falls to $t-t=0$, and the original sharp edge returns. At the bottom, the empty region has a sharp convex corner at $(t,t)$. It advances as an arc of radius $t$ centred there, which just touches both walls. What remains in each corner is a square less a quarter disc:

$$t^2-\frac{\pi t^2}{4}=\left(1-\frac{\pi}{4}\right)t^2=85.8\ \text{nm}^2 ,$$

compared with 86.0 nm² from counted cells. Rounding is undone by the etch, but the sharp inner corner is not recovered, because the shape of the buried fronts was lost when they merged.

## How far real growth departs from the model

The numbers are roughly those of thermal growth from trimethylaluminium and ammonia: about 0.1 nm per cycle, here at 600 K. The trench is a mild one, as deep as it is wide; much deeper features are harder to saturate. Four departures can be sized.

**Initial radius.** An edge radius of 2 nm makes the final radius 22 instead of 20 nm, a 10 % change.

**Crystal direction.** If growth in a polycrystalline film varied by an assumed 5 % with orientation, the thickness would vary by up to 1.0 nm, the full amount being reached if each grain keeps its orientation through the film. This sizes the thickness, not the shape of the edge, which is more sensitive. If one crystal orientation extends around the edge and the advance per cycle is $g\,[1-\varepsilon\cos k\beta]$ for a normal at angle $\beta$, the local radius of curvature is $t\,[1+\varepsilon(k^2-1)\cos k\beta]$. For the same 5 % spread ($\varepsilon=0.025$) and $k=6$ it runs from 2.5 to 37.5 nm, and a corner appears once $\varepsilon(k^2-1)>1$.

**Fixed amount per surface area.** Saturation fixes the material added per area of existing surface, which on a curved edge is not quite a fixed thickness. For an arc of angle $\theta$ whose radius grows from $r$ to $r'$,

$$\frac{\theta}{2}(r'^2-r^2)=g\,r\theta\quad\Rightarrow\quad r'=\sqrt{r^2+2rg}\approx r+g-\frac{g^2}{2r}.$$

The last term is a lag. Since $r$ grows by about $g$ per cycle, the sum over cycles is approximately

$$\frac g2\int_{r_0}^{r_0+t}\frac{dr}{r}=\frac g2\ln\frac{r_0+t}{r_0}=0.05\,\ln 11=0.12\ \text{nm},$$

and iterating the square root gives the same value. The effect is negligible here. For $r_0=0$ this rule would add nothing at the edge, so it needs a finite starting radius, which atoms provide.

**Incomplete metal dose.** The foot of the wall sees little open sky. In the narrowed trench the opening is at least $100-40=60$ nm wide at a height of 100 nm, so the visible sky spans at least an angle $\alpha$ from the wall with $\tan\alpha=0.6$. A gas with randomly directed molecules delivers a fraction $\tfrac12\cos\psi\,d\psi$ of its full flux from angles near $\psi$, measured from the wall's normal in the cross-section. Integrating from $90^\circ-\alpha$ to $90^\circ$ gives $f=\tfrac12(1-\cos\alpha)=0.0713$. Let $\Phi$ be the full flux, $n$ the number of Al atoms added per area and cycle, and $s$ the reaction probability of a molecule striking an unfilled site. The unfilled fraction $u$ obeys $du/dt'=-(sf\Phi/n)\,u$, where $t'$ is time. For trimethylaluminium (molecular mass $m=72.1$ atomic mass units) at a partial pressure $P=0.1$ Torr and $T=600$ K, kinetic theory gives $\Phi=P/\sqrt{2\pi mk_BT}=1.69\times10^{19}$ cm⁻² s⁻¹, where $k_B$ is Boltzmann's constant. The density of Al atoms in crystalline AlN times $g$ gives $n=4.79\times10^{14}$ cm⁻². With a rough value $s=0.01$, after a 0.5 s pulse,

$$u=\exp\!\left(-\frac{0.01\times0.0713\times1.69\times10^{19}\times0.5}{4.79\times10^{14}}\right)\approx3.5\times10^{-6}.$$

This is an upper bound for these inputs, since molecules arriving after bouncing off other surfaces have been ignored. Straight flight is justified by a mean free path of about 40 µm, far larger than the trench, for a total pressure of 1 Torr and an assumed molecular diameter of 0.6 nm. The bound is loose, and more so for smaller $s$: at $s=0.001$ it rises to about 0.3 and says nothing useful. When $s$ is small almost every molecule is re-emitted, the gas in so shallow a trench is nearly in equilibrium with the gas above, and the foot receives close to the full flux $\Phi$. Putting $f\approx1$ at $s=0.001$ gives $u\approx e^{-17.6}\approx2\times10^{-8}$. Saturation would fail near $s=10^{-4}$, where $u\approx0.17$ even on the flat top.

The ammonia dose was assumed saturated, and precursor decomposition and grain roughness were left out; 600 K is close to the temperature at which trimethylaluminium starts to decompose, so that neglect is marginal here. Where these matter, the film is no longer an equal-distance offset, and its corners need not follow the rules above. The computed values are collected in the numerical output below.

## Computed values

```
Growth per cycle (rough, AlN): 0.10 nm; cycles: 200
Film thickness t: 20.0 nm
Trench width, depth, shoulder: 100, 100, 60 nm
Thickness that would close the trench: 50 nm
Convex edge, distance to sharp alternative: 28.28 nm
Convex edge, diagonal reach from growth law: 19.56 nm
Largest arc error, 0.5 nm grid: 0.78 nm
Largest arc error, 0.25 nm grid: 0.44 nm
Concave corner, diagonal thickness sqrt(2)t: 28.28 nm
Concave corner, diagonal reach from growth law: 28.44 nm
Convex edge under faceting law, grid-smeared reach: 26.51 nm
Arc length at each convex edge: 31.42 nm
Original profile length L: 420 nm
Film area, formula: 8228.3 nm^2
Film area, counted cells: 8228.0 nm^2
Front length, formula: 402.8 nm
Front length, from counted areas: 403.5 nm
Two-stage growth, largest mismatch: 0.25 nm
Etch-back residue per concave corner, formula: 85.8 nm^2
Etch-back residue per concave corner, counted: 86.0 nm^2
Initial edge radius: 2.0 nm; after t: 22.00 nm
Initial foot radius: 5.0 nm; after 3 nm of film: 2.00 nm
Foot radius after t: 0.00 nm
Edge lag from fixed amount per area: 0.120 nm
Edge lag, logarithmic estimate: 0.120 nm
Assumed orientation spread: 5 %; thickness error: 1.0 nm
Temperature: 600 K; metal precursor pressure: 0.1 Torr
Total pressure: 1.0 Torr; pulse: 0.5 s
Reaction probability (rough): 0.01
Molecule diameter (rough): 0.6 nm
Precursor flux: 1.69e+19 per cm^2 per s
Al atoms added per cycle: 4.79e+14 per cm^2
Direct flux fraction at bottom corner wall: 0.0713
Direct flux fraction, random sampling: 0.0713
Unfilled site fraction there, upper bound: 3.5e-06
Mean free path: 39 um
```
